# Gillespie simulation of three coupled oxide traps: time fractions versus visit counts

## Result

Three traps in the oxide of a MOSFET exchange single electrons with the channel. Let $n=(n_1,n_2,n_3)$, with $n_i=0$ or $1$, be their occupancies, $E(n)$ the energy measured with the channel Fermi level as reference, and $r(n)$ the total rate of leaving state $n$. If all rates are positive and obey detailed balance, a long Gillespie record gives

$$\frac{\text{time in }n}{\text{total time}}\to p(n)=\frac{e^{-E(n)/kT}}{Z},\qquad \frac{\text{visits to }n}{\text{all visits}}\to v(n)=\frac{p(n)\,r(n)}{\sum_m p(m)\,r(m)},$$

with $Z=\sum_n e^{-E(n)/kT}$. Since every $p(n)$ is positive, $v=p$ for all states if and only if $r(n)$ is the same for all states. Interacting traps generally violate that condition.

## Energy and coupling

The energy is

$$E(n)=\sum_i x_i n_i+\sum_{i<j}U_{ij}n_in_j .$$

Here $x_i$ is the free-energy level of trap $i$ relative to the Fermi level. It includes spin degeneracy and the interaction of the trapped charge with its own image. Each trap holds at most one extra electron.

The channel is treated as a grounded plane at $z=0$. An electron at trap $j$ then acts together with an image charge $+e$ at the mirrored position. At trap $i$ the potential is

$$\phi_j=-\frac{e}{4\pi\varepsilon_0\varepsilon_{ox}}\left(\frac1{d}-\frac1{d'}\right),$$

where $d$ is the distance to the electron and $d'$ the distance to its image. Multiplication by the charge $-e$ gives

$$U_{ij}=\frac{e^2}{4\pi\varepsilon_0\varepsilon_{ox}}\left(\frac1{d}-\frac1{d'}\right)>0 .$$

No factor $\tfrac12$ remains: the electrostatic energy is half a double sum over charges, and each pair occurs in it twice. The half survives in the self-image terms, which belong to $x_i$.

For lateral distance $\rho$ and depths $z_i,z_j$, one has $d'^2-d^2=4z_iz_j$. When $\rho$ greatly exceeds the depths, $1/d-1/d'\approx 2z_iz_j/\rho^3$. Screening by the channel therefore turns the Coulomb repulsion into a short-ranged, dipole-like one.

## Rates and detailed balance

Filling trap $i$ while the others stay fixed changes the energy by

$$\Delta_i(n)=x_i+\sum_{j\ne i}U_{ij}n_j .$$

The rates are

$$c_i=\nu_i e^{-\Delta_i/2kT}\ \text{(capture)},\qquad e_i=\nu_i e^{+\Delta_i/2kT}\ \text{(emission)}.$$

In both directions the exponent is minus the energy change divided by $2kT$. For states $n,m$ that differ in trap $i$,

$$p(n)\,w(n\to m)=\frac{\nu_i}{Z}\,e^{-E(n)/kT}e^{-[E(m)-E(n)]/2kT}=\frac{\nu_i}{Z}\,e^{-[E(n)+E(m)]/2kT}.$$

The right side is symmetric in $n$ and $m$, so $p(n)w(n\to m)=p(m)w(m\to n)$. Every term of the master equation

$$\dot p(n)=\sum_m\left[p(m)w(m\to n)-p(n)w(n\to m)\right]$$

then vanishes, and $p$ is stationary. It is the unique stationary law, because positive flip rates connect all eight states.

The half-and-half split follows from a multiphonon barrier with relaxation energy $\lambda\gg|\Delta_i|$, if the exchanged electron is taken to be at the channel Fermi level. The capture barrier is

$$\frac{(\lambda+\Delta_i)^2}{4\lambda}=\frac{\lambda}{4}+\frac{\Delta_i}{2}+\frac{\Delta_i^2}{4\lambda},$$

and emission has $-\Delta_i$ in place of $\Delta_i$. The first term is absorbed in $\nu_i$. The last is neglected here; being equal in both directions, it cancels from the ratio $c_i/e_i$ and cannot change $p$. It can change $v$.

## The Gillespie step

Let $S(t)$ be the probability that the present state has survived for a time $t$. Since $S(t+dt)=S(t)(1-r\,dt)$, we have $S(t)=e^{-rt}$. Setting $S=u$, with $u$ uniform in $(0,1]$, gives the waiting time

$$t=-\frac{\ln u}{r(n)},\qquad \langle t\rangle=\int_0^\infty S\,dt=\frac1{r(n)} .$$

Given that a jump occurs in $dt$, it flips trap $i$ with probability $w_i\,dt/(r\,dt)=w_i/r$.

```
input: x, U (symmetric), nu, kT, start state n, length T_rec
clock = 0; time[all] = 0; visits[all] = 0
loop:
    for each trap i:
        D    = x[i] + sum over j != i of U[i][j]*n[j]
        sign = +1 if n[i] = 0, else -1
        w[i] = nu[i] * exp(-sign*D/(2*kT))
    r = sum of w
    t = -ln(u1)/r                  # u1 uniform in (0,1]
    if clock + t >= T_rec:
        time[n] += T_rec - clock   # keep the cut dwell
        stop
    clock += t;  time[n] += t
    choose i with probability w[i]/r
    n[i] = 1 - n[i]
    visits[n] += 1                 # count entries
output: time/T_rec, visits/(sum of visits)
```

A record may be cut and continued from its last state with a fresh waiting time, because the exponential law has no memory. Counting entries avoids counting a dwell twice at the cut.

## Why the two averages differ

Successive returns to a chosen reference state divide the record into independent, statistically identical cycles. By the law of large numbers, the visit fractions converge. Their limit $v$ must balance entries against departures:

$$v(m)=\sum_n v(n)\frac{w(n\to m)}{r(n)} .$$

Put $a(n)=v(n)/r(n)$. Then

$$r(m)a(m)=\sum_n a(n)w(n\to m),$$

which is the stationary master equation. Hence $a\propto p$, and normalization gives $v=pr/\sum pr$. Weighting each visit by its mean dwell undoes the factor $r$:

$$\frac{v(n)/r(n)}{\sum_m v(m)/r(m)}=p(n).$$

This step did not use detailed balance. Dwell weighting recovers the stationary law of whatever rates are simulated; detailed balance is what makes that law the Boltzmann law.

A parity rule gives a quick diagnosis. Each flip changes the number of trapped electrons by one, so even and odd states alternate and each class receives half the visits in the long run, whatever the energies. A single trap is the simplest case: trap 1 of the example below, taken alone, is filled with probability 0.911, yet half its visits are to the filled state.

Agreement of $v$ and $p$ thus requires a Boltzmann weight of $\tfrac12$ for the even states. This is not sufficient. Choose $x_i=-\tfrac12\sum_{j\ne i}U_{ij}$ and exchange filled and empty traps:

$$E(1-n)=\sum_i x_i+\sum_{i<j}U_{ij}-\sum_i n_i\Big(x_i+\sum_{j\ne i}U_{ij}\Big)+\sum_{i<j}U_{ij}n_in_j .$$

The first two sums cancel and the bracket equals $-x_i$, so $E(1-n)=E(n)$. With three traps the exchange reverses parity, and the even weight is $\tfrac12$. With the couplings and prefactors of the example, visits and Boltzmann probabilities still differ by up to 0.036.

In the opposite limit, $x_i=0$ and $U_{ij}=0$, every state has exit rate $\nu_1+\nu_2+\nu_3$. Both averages then give $1/8$ per state, even for unequal prefactors.

## Worked example

The temperature is 300 K, so $kT=25.852$ meV. The levels are $-60,-30,-20$ meV and the prefactors $20,100,400$ s$^{-1}$. The traps lie 0.9 to 1.2 nm deep in 5 nm of SiO$_2$. For traps 1 and 2, $d=2.010$ nm and $d'=2.973$ nm, so

$$U_{12}=369.22\left(\frac1{2.010}-\frac1{2.973}\right)\approx59.5\ \text{meV}.$$

The other couplings are $U_{13}=35.12$ and $U_{23}=33.36$ meV.

Take state 100, in which trap 1 alone is filled. Its energy is $-60$ meV and $Z=27.873$, hence

$$p(100)=\frac{e^{60/25.852}}{27.873}=0.365 .$$

To leave, trap 1 must emit ($\Delta_1=-60$ meV), trap 2 capture ($\Delta_2=-30+59.51=29.51$ meV) or trap 3 capture ($\Delta_3=-20+35.12=15.12$ meV). With $2kT=51.704$ meV,

$$r(100)=20e^{-60/51.704}+100e^{-29.51/51.704}+400e^{-15.12/51.704}$$
$$=6.3+56.5+298.6=361.4\ \text{s}^{-1}.$$

The average jump rate is $\sum pr=464.1$ s$^{-1}$, so

$$v(100)=0.3654\times\frac{361.4}{464.1}=0.2845 .$$

A simulated record of 4000 s gave a time fraction of 0.3646 with standard error 0.0010, and a visit fraction of 0.2842 with standard error 0.0008. The first agrees with Boltzmann; the second agrees with $v$ and misses Boltzmann by 0.081.

State 111 errs the other way. Repulsion makes it short-lived, with $r=1398$ s$^{-1}$, about three times the average. Its visit fraction is 0.054, while its probability is 0.018. The even states hold 0.4245 of the Boltzmann weight and received 0.5000 of the visits.

Energies inferred from visits inherit the error:

$$-kT\ln\frac{v(a)}{v(b)}=E(a)-E(b)-kT\ln\frac{r(a)}{r(b)} .$$

For $a=100$ and $b=000$, where $r(000)=831.4$ s$^{-1}$, the last term is $+21.5$ meV. The true difference of $-60$ meV therefore appears as about $-38.5$ meV, as the simulated counts also gave.

## Statistical error

Successive dwells are correlated, so binomial errors do not apply. For a stationary record of length $T_{rec}$, the occupation of state $n$ has covariance $C(s)=p_n\{[e^{Qs}]_{nn}-p_n\}$ at lag $s$. Here $Q$ has the rates $w(n\to m)$ off the diagonal and $-r(n)$ on it. Averaging over pairs of times gives

$$\mathrm{Var}=\frac{2}{T_{rec}^2}\int_0^{T_{rec}}(T_{rec}-s)C(s)\,ds\simeq\frac{2p_nD_{nn}}{T_{rec}},\qquad D=\int_0^\infty(e^{Qs}-\Pi)\,ds,$$

for records much longer than the correlation time. Every row of $\Pi$ is $p$. Since $Q\Pi=\Pi Q=0$ and $\Pi^2=\Pi$,

$$e^{(Q-\Pi)s}=e^{Qs}-\Pi+\Pi e^{-s}.$$

Integration gives $(\Pi-Q)^{-1}=D+\Pi$ (with $s$ and $Q$ expressed in one time unit), hence $D=(\Pi-Q)^{-1}-\Pi$. A start in state $s_0$ instead of equilibrium biases the time fraction by about $D_{s_0n}/T_{rec}$.

For $N$ visits, let $P$ be the matrix of jump probabilities and let every row of $\Pi_v$ be $v$. Adding the covariances at all lags gives

$$N\,\mathrm{Var}\simeq v_n(1-v_n)+2v_n\sum_{k\ge1}\left([P^k]_{nn}-v_n\right)=2v_nZ_{nn}-v_n-v_n^2,$$

with $Z=(1-P+\Pi_v)^{-1}=1+\sum_{k\ge1}(P^k-\Pi_v)$; this matrix is not the partition sum. Because parity alternates, $P$ has an eigenvalue $-1$ and the series oscillates. The finite-$N$ weights $1-k/N$ average the oscillation to $-\tfrac12$, which is also what the inverse matrix gives.

The scatter among 400 blocks of 10 s was 0.96 to 1.02 times the predicted one for time fractions, and 0.98 to 1.02 times for visit fractions. For visits to state 100, the binomial formula would give $\sqrt{0.2845\times0.7155/1858267}=0.0003$, less than half the correct 0.0008.

## Cost and numerical stability

The expected number of jumps is $T_{rec}\sum pr=4000\times464.1\approx1.86\times10^6$; the record contained 1,858,267. For $M$ traps, recomputing all local levels costs of order $M^2$ operations per jump. Storing them and adding $\pm U_{ij}$ after each flip reduces this to order $M$. For three traps, a table of all eight sets of rates is simpler.

Fast traps set the cost, while slow ones can set the error. An isolated trap filled with probability $f$ has $C(s)=f(1-f)e^{-\gamma s}$, with $\gamma=c+e$, and so variance $2f(1-f)/(\gamma T_{rec})$. Trap 1 alone has $\gamma=20(e^{60/51.704}+e^{-60/51.704})\approx70$ s$^{-1}$, which gives an error of 0.0008 over 4000 s. In the coupled example trap 1 is filled with probability 0.70, and the error of that fraction is 0.0017. Making the other two traps a thousand times faster would add jumps but leave this error at 0.0017, and would lower the error of state 100 only from 0.0010 to 0.0009.

There is no time step, hence no discretization error or step-size instability. Floating-point limits remain: large $|\Delta_i|/kT$ can overflow an exponential, and a wait much shorter than the rounding interval of the clock is lost from it. Restarting the clock in each block limits the second problem.

## Failure modes

**Coupling omitted or asymmetric.** Using $x_i$ in place of $\Delta_i$ simulates independent traps, which here changes one probability by 0.46. If $U_{ij}\ne U_{ji}$, filling $i$ then $j$ costs a different energy from filling $j$ then $i$, and no energy function $E(n)$ exists.

**Parity applied outside its range.** Direct trap-to-trap hops conserve the electron number. With hypothetical hop rates $500\,e^{-[E(m)-E(n)]/2kT}$ s$^{-1}$, detailed balance and $p$ survive, but the even share of visits falls to 0.459.

**A second reservoir.** Let trap 3 also exchange electrons with a gate whose Fermi level is lower by $\delta=100$ meV, with prefactor $\nu_g=80$ s$^{-1}$. Its total capture-to-emission ratio is

$$e^{-\Delta_3/kT}\,\frac{\nu_3+\nu_ge^{-\delta/2kT}}{\nu_3+\nu_ge^{+\delta/2kT}} .$$

The fraction does not depend on the other traps, so it acts as an upward shift of $x_3$, by 21.7 meV. The occupancies follow a Boltzmann law with this shifted level, not that of the channel. In a 1000 s simulation the time fractions departed from the channel's law by up to 0.096. With rate laws for which the fraction depends on $n_1$ or $n_2$, one constant shift would no longer describe the result.

**Finite sampling.** In the record, 5.2% of dwells were shorter than 0.1 ms. With samples taken at that interval, such dwells can fall between samples and corrupt the visit count. The fraction of samples in state $n$ still has expectation $p(n)$, since a stationary process has that probability at every sampling instant.

## Relation to real devices

Depths near 1 nm and dwells of milliseconds lie within the rough range of telegraph noise in small silicon MOSFETs. The lateral spacing does not: three traps within a few nm$^2$ correspond to about $10^{14}$ cm$^{-2}$, far above rough typical densities of $10^{10}$ to $10^{12}$ cm$^{-2}$. The example represents a rare cluster. At 30 nm spacing and 1 nm depth, the far-field formula for a perfectly screening channel gives $U\approx0.03$ meV, negligible beside $kT$. Without mobile charge in the silicon the coupling at that spacing is about 0.7 meV with a gate plane at 5 nm, and about 6 meV with no gate nearby.

Of the assumptions tested here, perfect screening by the channel matters most. Bare silicon dielectric, the limit without mobile charge, raises $U_{12}$ to 122 meV and changes a probability by up to 0.21 at fixed $x_i$ if the gate is ignored; with the gate plane at 5 nm included, the figures are 100 meV and 0.17. With other inputs held fixed, the largest changes are 0.08 for a forgotten spin factor of two on the filled state (0.11 if it belongs to the empty state), 0.07 for operation at 398 K, 0.02 for the gate plane and 0.01 for a 10 mV gate drift. The drift figure assumes a pinned surface potential, as in strong inversion; if the surface follows about three quarters of the gate voltage, as it can in weak inversion, the change is 0.04 to 0.05. The figures for screening, temperature and the gate plane leave out the accompanying changes of $x_i$ through its self-image and spin terms. All the changes listed exceed the sampling error of 0.001, so a longer run would not make these probabilities more realistic.

For electrons exchanged at the Fermi level, the neglected quadratic barrier term shifts visit fractions by no more than about 0.001 for $\lambda=1$ eV. The spread of channel electrons above the band edge can shift them more, without changing $p$. For that $\lambda$, the factor $e^{-\lambda/4kT}$ speeds up the rates about elevenfold at 398 K. With a rough tunnelling mass of 0.4 electron masses and a 3.1 eV barrier, field-free tunnelling factors relative to channel exchange are at most about $10^{-4}$ between traps and $10^{-13}$ to the gate. The hopping and two-reservoir cases above therefore illustrate the limits of the parity rule and of the channel's Boltzmann law, not expected behaviour of this oxide. The numerical output lists all eight states.

## Computed results

```
T = 300 K, kT = 25.852 meV, oxide 5.0 nm, eps_ox 3.9
e^2/(4 pi eps0 eps_ox) = 369.22 meV nm
trap 1: x,y,z = 0.0,0.0,1.0 nm, level -60 meV, nu 20 /s
trap 2: x,y,z = 2.0,0.0,1.2 nm, level -30 meV, nu 100 /s
trap 3: x,y,z = 0.8,2.2,0.9 nm, level -20 meV, nu 400 /s
U12: d 2.010 nm, image d 2.973 nm, U 59.51 meV, gate 55.52, bare Si 121.60 meV
U13: d 2.343 nm, image d 3.015 nm, U 35.12 meV, gate 32.26, bare Si 96.35 meV
U23: d 2.524 nm, image d 3.270 nm, U 33.36 meV, gate 29.99, bare Si 89.83 meV
Z = 27.873, mean jump rate sum(p r) = 464.1 /s
n1n2n3  E(meV)  exit rate(1/s)  mean dwell(ms)
000     0.00     831.4    1.203
100   -60.00     361.4    2.767
010   -30.00     385.1    2.597
110   -30.49     353.4    2.830
001   -20.00     397.7    2.514
101   -44.88     577.8    1.731
011   -16.64     634.9    1.575
111    17.99    1398.1    0.715
record 4000 s in 400 blocks, visits 1858267
state Boltzmann time_frac std_err | p*r law visit_frac std_err
000  0.0359  0.0359  0.00024 | 0.0643  0.0640  0.00037
100  0.3654  0.3646  0.00100 | 0.2845  0.2842  0.00078
010  0.1145  0.1146  0.00076 | 0.0950  0.0952  0.00058
110  0.1167  0.1172  0.00048 | 0.0888  0.0890  0.00031
001  0.0778  0.0777  0.00051 | 0.0666  0.0665  0.00038
101  0.2036  0.2035  0.00060 | 0.2535  0.2533  0.00071
011  0.0683  0.0685  0.00047 | 0.0934  0.0937  0.00058
111  0.0179  0.0180  0.00010 | 0.0539  0.0541  0.00023
largest |time_frac - Boltzmann| = 0.00080
largest |visit_frac - Boltzmann| = 0.0812
largest |visits*mean dwell - Boltzmann| = 0.00034
even states: Boltzmann 0.4245, visits 0.5000
trap 1 alone: filled probability 0.9106
E(100)-E(000): true -60.00, from visits -38.52 meV
block scatter/formula: time 0.963 to 1.021, visits 0.979 to 1.016
dwells under 0.1 ms: seen 0.0518, formula 0.0515
symmetric levels: largest |visits - Boltzmann| = 0.0359
hops of 500 /s: even share of visits 0.4589
driven trap 3 (100 meV, 80 /s, 1000 s): largest |time_frac - Boltzmann| = 0.0962
neglected effects, largest change of a probability:
  coupling switched off: 0.4566
  no channel screening (bare Si): 0.2138
  gate plane at 5 nm: 0.0211
  398 K, same levels: 0.0673
  10 mV gate drift: 0.0119
  spin factor 2 forgotten: 0.0807
relaxation 1.0 eV: visit shift 0.0011, rates x10.8 at 398 K
tunnelling (mass 0.4, barrier 3.1 eV): kappa 5.70 /nm
  relative to channel: trap-trap 9.7e-05, gate 1.3e-13
```
